# Numerov integration of the radial equation on a logarithmic mesh: verification in Python

```python
"""Radial Schroedinger equation on a logarithmic mesh, solved by Numerov.

Rydberg atomic units, hydrogen (Z = 1): u'' = [l(l+1)/r^2 - 2Z/r - E] u.
Result under test: with r = r0 exp(x) and u = sqrt(r) y(x),
    y_xx = g y,  g = (l+1/2)^2 + r^2 (V - E),
and Numerov's recursion for y converges globally as h^4, with an error
coefficient that follows from the sixth derivative of the exact y.
R is the sphere radius, h the step in x, and D = R u'(R)/u(R).
"""
import numpy as np
import sympy as sp
import mpmath as mp
from numpy.polynomial import Polynomial
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

Z = 1.0
R0 = 1.0e-4
R = 2.0
LENGTH = np.log(R / R0)
MESHES = [100, 200, 400, 800]


def series_start(r, energy, l):
    """Regular solution y = u/sqrt(r) near the nucleus, through r^4."""
    a = [1.0]
    for k in range(1, 5):
        before = a[k - 2] if k > 1 else 0.0
        a.append((-2 * Z * a[k - 1] - energy * before) / (k * (k + 2*l + 1)))
    return r**(l + 0.5) * sum(c * r**k for k, c in enumerate(a))


def numerov(energy, l, steps, barrier=None, start=None):
    """Outward integration to one mesh point beyond the sphere."""
    h = LENGTH / steps
    r = R0 * np.exp(h * np.arange(steps + 2))
    if barrier is None:
        barrier = (l + 0.5)**2
    g = barrier + r**2 * (-2 * Z / r - energy)
    w = 1 - h**2 * g / 12
    assert np.all(w > 0)
    y = np.zeros(steps + 2)
    y[:2] = series_start(r[:2], energy, l) if start is None else start
    for i in range(1, steps + 1):
        y[i+1] = ((12 - 10*w[i]) * y[i] - w[i-1] * y[i-1]) / w[i+1]
    return h, r, g, y


def log_derivative(solution):
    """D = R u'(R)/u(R) from the last three mesh points."""
    h, r, g, y = solution
    c = 1 - h**2 * g / 6
    slope = (c[-1] * y[-1] - c[-3] * y[-3]) / (2 * h)
    return 0.5 + slope / y[-2]


def derivative_polynomials(n, l, coefficients):
    """Exact x-derivatives of y = r^(l+1/2) exp(-r/n) P(r), orders 0 to 6."""
    r_poly = Polynomial([0.0, 1.0])
    result = [Polynomial(coefficients)]
    for _ in range(6):
        p = result[-1]
        result.append(r_poly * p.deriv() + (l + 0.5 - r_poly / n) * p)
    return result


def exact_on_grid(n, l, coefficients):
    x = np.linspace(0, LENGTH, 20001)
    r = R0 * np.exp(x)
    envelope = r**(l + 0.5) * np.exp(-r / n)
    polys = derivative_polynomials(n, l, coefficients)
    return x, r, [envelope * p(r) for p in polys]


def observed_order(coarse, fine):
    return np.log2(abs(coarse / fine))


# The change of variable, for an arbitrary function and arbitrary power a.
rs, a = sp.symbols("r a", positive=True)
Y = sp.Function("Y")(rs)
DY = rs * sp.diff(Y, rs)
direct = sp.expand(rs**(2 - a) * sp.diff(rs**a * Y, rs, 2))
derived = rs * sp.diff(DY, rs) + (2*a - 1) * DY + a * (a - 1) * Y
assert sp.simplify(direct - derived) == 0

# The reference hydrogen functions obey the original radial equation.
STATES = {(1, 0): [1.0], (2, 0): [1.0, -1/2], (2, 1): [1.0],
          (3, 1): [1.0, -1/6], (3, 2): [1.0]}
for (n, l), coefs in STATES.items():
    poly = sum(sp.nsimplify(c, rational=True).limit_denominator(100) * rs**k
               if hasattr(sp.nsimplify(c, rational=True), "limit_denominator")
               else sp.Rational(str(c)).limit_denominator(100) * rs**k
               for k, c in enumerate(coefs))
    u = rs**(l + 1) * sp.exp(-rs / n) * poly
    residual = (-sp.diff(u, rs, 2) + (sp.Integer(l * (l + 1)) / rs**2
                - 2 / rs + sp.Rational(1, n**2)) * u)
    assert sp.simplify(residual) == 0

# Local defect and derivative-formula error, from the exact 2p function.
mp.mp.dps = 50
hm = mp.mpf("0.001")
points = [mp.e**(-hm), mp.mpf(1), mp.e**hm]
ym = [q**mp.mpf("1.5") * mp.e**(-q / 2) for q in points]
gm = [mp.mpf("2.25") - 2 * q + q**2 / 4 for q in points]
wm = [1 - hm**2 * q / 12 for q in gm]
defect = wm[2]*ym[2] - (12 - 10*wm[1])*ym[1] + wm[0]*ym[0]
polys_2p = derivative_polynomials(2, 1, STATES[(2, 1)])
env = float(mp.e**(-mp.mpf(1) / 2))
local_measured = float(defect / hm**6)
local_predicted = -env * polys_2p[6](1.0) / 240
assert abs(local_measured / local_predicted - 1) < 1e-3
slope_m = ((2*wm[2] - 1)*ym[2] - (2*wm[0] - 1)*ym[0]) / (2 * hm)
slope_error = float((slope_m - ym[1]) / hm**4)  # exact slope: y(1)
slope_predicted = -7 * env * polys_2p[5](1.0) / 360
assert abs(slope_error / slope_predicted - 1) < 1e-3

print(f"r0 = {R0:.1e} bohr, R = {R:.1f} bohr, ln(R/r0) = {LENGTH:.6f}")
print(f"2p local defect/h^6 at r=1 bohr: {local_measured:.6f}, "
      f"formula {local_predicted:.6f}")
print(f"2p slope error/h^4 at r=1 bohr: {slope_error:.6f}, "
      f"formula {slope_predicted:.6f}")

# Main channel: l = 1, E = -1/4 Ry, u = r^2 exp(-r/2).
exact_u = R**2 * np.exp(-R / 2)
exact_D = 2 - R / 2
print("Main channel l=1, E=-0.25 Ry; u scaled as r^2 at the nucleus")
print(f"exact u(R) = {exact_u:.10f} bohr^2, exact D = {exact_D:.10f}")
rows = []
for steps in MESHES:
    sol = numerov(-0.25, 1, steps)
    h, r, g, y = sol
    if steps == MESHES[0]:
        print("First mesh, N=100: i, r (bohr), g, y (bohr^1.5)")
        for i in (0, 1, 2, steps):
            print(f"  {i:3d} {r[i]:.8e} {g[i]:.8f} {y[i]:.8e}")
        print(f"  largest |h^2 g/12| = {np.max(abs(h*h*g/12)):.6f}")
    common = np.arange(26) * (steps // 25)
    u_num = np.sqrt(r[common]) * y[common]
    u_ref = r[common]**2 * np.exp(-r[common] / 2)
    largest = np.max(abs(u_num - u_ref)) / np.max(abs(u_ref))
    D = log_derivative(sol)
    rows.append((h, u_num[-1] - exact_u, D - exact_D, largest))
    print(f"N={steps} h={h:.6f} u(R)={u_num[-1]:.10f} bohr^2 D={D:.10f}")
    print(f"  errors: u(R) {rows[-1][1]:.3e} bohr^2, D {rows[-1][2]:.3e}, "
          f"max relative {largest:.3e}")
for j in range(3):
    orders = [observed_order(rows[j][k], rows[j+1][k]) for k in (1, 2, 3)]
    print(f"orders N={MESHES[j]}->{MESHES[j+1]}: u(R) {orders[0]:.3f}, "
          f"D {orders[1]:.3f}, max {orders[2]:.3f}")
    if j > 0:
        assert all(abs(q - 4) < 0.05 for q in orders)

# Error coefficients: measured on a fine mesh against the Wronskian formula.
print("Error/h^4 at R (N=800): relative u measured, formula; D the same")
for n, l in ((1, 0), (2, 1), (3, 1), (3, 2)):
    x, r, d = exact_on_grid(n, l, STATES[(n, l)])
    inner = cumulative_trapezoid(d[0] * d[6], x, initial=0) / 240
    amp_formula = trapezoid(inner / d[0]**2, x)
    D_formula = inner[-1] / d[0][-1]**2 - 7 * d[5][-1] / (360 * d[0][-1])
    sol = numerov(-1 / n**2, l, 800)
    h, y_R = sol[0], sol[3][-2]
    amp_measured = (y_R / d[0][-1] - 1) / h**4
    D_ref = 0.5 + d[1][-1] / d[0][-1]
    D_measured = (log_derivative(sol) - D_ref) / h**4
    print(f"  n={n} l={l}: {amp_measured:.5f}, {amp_formula:.5f}; "
          f"{D_measured:.5f}, {D_formula:.5f}")
    # Allowance for the next powers of h and for rounding divided by h^4.
    assert abs(amp_measured - amp_formula) < 0.01*abs(amp_formula) + 0.001
    assert abs(D_measured - D_formula) < 0.01*abs(D_formula) + 0.001

# A positive energy, with the regular Coulomb function as reference.
mp.mp.dps = 25
energy = 0.5
kappa = mp.mpc(0, mp.sqrt(energy))
print(f"E={energy} Ry: max relative error at N=200, N=400, order")
for l in range(3):
    errors = []
    r_ref = R0 * np.exp(LENGTH * np.arange(26) / 25)
    u_ref = np.array([float(mp.re(mp.mpf(q)**(l + 1) * mp.exp(-kappa * q)
                     * mp.hyp1f1(l + 1 - 1/kappa, 2*l + 2, 2*kappa*q)))
                     for q in r_ref])
    for steps in (200, 400):
        _, r, _, y = numerov(energy, l, steps)
        pick = np.arange(26) * (steps // 25)
        u_num = np.sqrt(r[pick]) * y[pick]
        errors.append(np.max(abs(u_num - u_ref)) / np.max(abs(u_ref)))
    order = observed_order(*errors)
    print(f"  l={l}: {errors[0]:.3e}, {errors[1]:.3e}, {order:.3f}")
    assert abs(order - 4) < 0.1

# Hard sphere: the 2s node at r = 2 makes the lowest s energy -1/4 Ry.
x, r, d = exact_on_grid(2, 0, STATES[(2, 0)])
E_formula = trapezoid(d[0]*d[6], x) / (240 * trapezoid(r**2 * d[0]**2, x))
E_errors = []
print("Hard sphere, lowest s energy; exact -0.25 Ry")
for steps in (100, 200, 400):
    E_num = brentq(lambda e: numerov(e, 0, steps)[3][steps],
                   -0.3, -0.2, xtol=1e-14)
    h = LENGTH / steps
    E_errors.append(E_num + 0.25)
    print(f"  N={steps}: E={E_num:.11f} Ry, error {E_errors[-1]:.3e} Ry")
E_order = observed_order(E_errors[1], E_errors[2])
E_measured = E_errors[2] / h**4
print(f"  order {E_order:.3f}; error/h^4 {E_measured:.6f} Ry, "
      f"formula {E_formula:.6f} Ry")
ry_ev = physical_constants["Rydberg constant times hc in eV"][0]
print(f"  finest energy = {E_num * ry_ev:.6f} eV")
assert abs(E_order - 4) < 0.05
assert abs(E_measured / E_formula - 1) < 0.02

# Control: l(l+1) in place of (l+1/2)^2 converges to a wrong answer.
D_wrong = [log_derivative(numerov(-0.25, 1, s, barrier=2.0))
           for s in (400, 800)]
print(f"Barrier l(l+1), l=1: D = {D_wrong[0]:.7f} (N=400), "
      f"{D_wrong[1]:.7f} (N=800)")
assert abs(D_wrong[1] - exact_D) > 0.05
assert abs(D_wrong[1] - D_wrong[0]) < 1e-5

# Control: second starting value from a second-order Taylor step, l = 1.
taylor_errors = []
for steps in (200, 400):
    h = LENGTH / steps
    y0 = R0**1.5 * np.exp(-R0 / 2)
    g0 = 2.25 - 2 * R0 + R0**2 / 4
    y1 = y0 * (1 + h * (1.5 - R0 / 2) + h**2 * g0 / 2)
    poor = numerov(-0.25, 1, steps, start=(y0, y1))
    taylor_errors.append(np.sqrt(R) * poor[3][-2] / exact_u - 1)
taylor_order = observed_order(*taylor_errors)
taylor_formula = -1.5**2 * h**2 / 12
D_change = log_derivative(poor) - log_derivative(numerov(-0.25, 1, 400))
print(f"Taylor start, N=400: relative u error {taylor_errors[1]:.4e}, "
      f"formula {taylor_formula:.4e}")
print(f"  order {taylor_order:.3f}, change of D {abs(D_change):.1e}")
assert abs(taylor_order - 2) < 0.05
assert abs(taylor_errors[1] / taylor_formula - 1) < 0.03
assert abs(D_change) < 1e-10

# Control: leading power alone at both starting points, l = 0, E = -1 Ry.
floors = []
for steps in (400, 800):
    r_start = R0 * np.exp(LENGTH / steps * np.arange(2))
    poor = numerov(-1.0, 0, steps, start=np.sqrt(r_start))
    floors.append(np.sqrt(R) * poor[3][-2] / (R * np.exp(-R)) - 1)
print(f"Leading-power start, l=0: relative u error {floors[0]:.4e} (N=400), "
      f"{floors[1]:.4e} (N=800); 2 r0 = {2*R0:.4e}")
assert abs(floors[1] / (2 * R0) - 1) < 0.03
assert abs(floors[0] / floors[1] - 1) < 0.03

print("checks complete")
```

Printed output:

```
r0 = 1.0e-04 bohr, R = 2.0 bohr, ln(R/r0) = 9.903488
2p local defect/h^6 at r=1 bohr: -0.007898, formula -0.007898
2p slope error/h^4 at r=1 bohr: 0.067813, formula 0.067813
Main channel l=1, E=-0.25 Ry; u scaled as r^2 at the nucleus
exact u(R) = 1.4715177647 bohr^2, exact D = 1.0000000000
First mesh, N=100: i, r (bohr), g, y (bohr^1.5)
    0 1.00000000e-04 2.24980000 9.99950001e-07
    1 1.10410481e-04 2.24977918 1.16008944e-06
    2 1.21904742e-04 2.24975619 1.34587413e-06
  100 2.00000000e+00 -0.75000000 1.04052817e+00
  largest |h^2 g/12| = 0.001839
N=100 h=0.099035 u(R)=1.4715290538 bohr^2 D=0.9999851246
  errors: u(R) 1.129e-05 bohr^2, D -1.488e-05, max relative 7.672e-06
N=200 h=0.049517 u(R)=1.4715184747 bohr^2 D=0.9999990711
  errors: u(R) 7.100e-07 bohr^2, D -9.289e-07, max relative 4.825e-07
N=400 h=0.024759 u(R)=1.4715178092 bohr^2 D=0.9999999420
  errors: u(R) 4.450e-08 bohr^2, D -5.804e-08, max relative 3.024e-08
N=800 h=0.012379 u(R)=1.4715177675 bohr^2 D=0.9999999964
  errors: u(R) 2.786e-09 bohr^2, D -3.628e-09, max relative 1.893e-09
orders N=100->200: u(R) 3.991, D 4.001, max 3.991
orders N=200->400: u(R) 3.996, D 4.000, max 3.996
orders N=400->800: u(R) 3.998, D 4.000, max 3.998
Error/h^4 at R (N=800): relative u measured, formula; D the same
  n=1 l=0: -0.00692, -0.00702; 0.31622, 0.31610
  n=2 l=1: 0.08061, 0.08069; -0.15449, -0.15446
  n=3 l=1: 0.07556, 0.07565; -0.20987, -0.20985
  n=3 l=2: 1.49833, 1.49965; 0.55110, 0.55110
E=0.5 Ry: max relative error at N=200, N=400, order
  l=0: 4.577e-07, 2.860e-08, 4.000
  l=1: 8.021e-07, 5.025e-08, 3.996
  l=2: 7.944e-06, 4.977e-07, 3.996
Hard sphere, lowest s energy; exact -0.25 Ry
  N=100: E=-0.24999793357 Ry, error 2.066e-06 Ry
  N=200: E=-0.24999987175 Ry, error 1.282e-07 Ry
  N=400: E=-0.24999999200 Ry, error 8.002e-09 Ry
  order 4.002; error/h^4 0.021296 Ry, formula 0.021282 Ry
  finest energy = -3.401423 eV
Barrier l(l+1), l=1: D = 0.8406686 (N=400), 0.8406687 (N=800)
Taylor start, N=400: relative u error -1.1594e-04, formula -1.1494e-04
  order 2.011, change of D 2.4e-15
Leading-power start, l=0: relative u error 2.0280e-04 (N=400), 2.0154e-04 (N=800); 2 r0 = 2.0000e-04
checks complete
```
